# Appendix: Dispersion relation of ionisation waves in a direct-current column

## 1. Premises and conventions

A quasineutral plasma column lies along $z$, with the cathode towards $+z$ and the anode towards $-z$. The axial field $E>0$ points towards the cathode, and the electrons drift towards the anode. The electron temperature $\theta$ is written as an energy, $e>0$ is the elementary charge, and a prime on $n$ or $\theta$ means $\partial/\partial z$. The following premises define the model.

1. There is one species of singly charged positive ion. Electrons and ions share the density $n(z,t)$.
2. The electron flux towards the anode is $G=\mu\,[\,nE+(\theta_0/e)\,n'\,]$, with constant mobility $\mu$ and with the diffusion coefficient taken at the steady temperature $\theta_0$. Electron inertia and thermodiffusion are left out.
3. The external circuit fixes the total current, and the ion share of it is left out. Hence $G$ is constant in $z$ and $t$.
4. The ion flux towards $+z$ is $\Gamma_i=\mu_i nE-D_i n'$, with constant coefficients. Ion inertia is left out.
5. Each electron ionises at the frequency $Z(\theta)$, and plasma is lost to the wall at the constant frequency $\nu_w$.
6. Each electron loses energy at the rate $W(\theta)$. The electron energy balance is quasi-static and contains the convected enthalpy, Joule heating and this loss. Heat conduction is left out.
7. The steady column is uniform, with values $n_0$, $E_0$, $\theta_0$. Perturbations $n_1$, $E_1$, $\theta_1$ are kept to first order and stay bounded for all $z$.

Two logarithmic slopes at $\theta_0$ describe the gas:

$$
s=\frac{d\ln W}{d\ln\theta}>0,\qquad b=\frac{d\ln Z}{d\ln\theta}>0 .
$$

## 2. Density balance

Premise 2 gives $nE=G/\mu-(\theta_0/e)n'$. Inserted into the ion flux, this yields

$$
\Gamma_i=\frac{\mu_i}{\mu}G-D_a n',\qquad D_a=D_i+\frac{\mu_i\theta_0}{e}.
$$

The first term is constant, so the ion continuity equation becomes

$$
\frac{\partial n}{\partial t}=D_a n''+[Z(\theta)-\nu_w]\,n .
$$

In the steady uniform column $Z(\theta_0)=\nu_w$. The bracket therefore vanishes at zeroth order, and the first-order equation is

$$
\frac{\partial n_1}{\partial t}=D_a n_1''+n_0 Z_\theta\,\theta_1,\qquad Z_\theta=\left.\frac{dZ}{d\theta}\right|_{\theta_0}=\frac{b\,\nu_w}{\theta_0}. \tag{1}
$$

It remains to express $\theta_1$ through $n_1$.

## 3. Temperature response

The electron enthalpy flux towards $+z$ is $-\tfrac52\theta G$, because the electrons move towards $-z$. The field does work on them at the rate $eEG$ per unit volume. The quasi-static energy balance is thus

$$
-\frac52 G\,\theta'=eEG-nW(\theta). \tag{2}
$$

At zeroth order it gives $eE_0G=n_0W_0$, where $W_0=W(\theta_0)$. At first order,

$$
-\frac52G\,\theta_1'=eG E_1-W_0n_1-\frac{s\,n_0W_0}{\theta_0}\theta_1 .
$$

Since $G$ is fixed, the linearised electron flux requires

$$
n_0E_1+E_0n_1+\frac{\theta_0}{e}n_1'=0
\quad\Longrightarrow\quad
eE_1=-eE_0\frac{n_1}{n_0}-\theta_0\frac{n_1'}{n_0}.
$$

Substitute this field and $W_0=eE_0G/n_0$, then divide by $\tfrac52G$:

$$
\theta_1'-a\theta_1=\frac45eE_0\frac{n_1}{n_0}+\frac25\theta_0\frac{n_1'}{n_0},\qquad
a=\frac{2s}{5}\,\frac{eE_0}{\theta_0}. \tag{3}
$$

The first source term has two equal parts. A density excess lowers the field, and it also raises the energy loss per unit volume.

The homogeneous solution of (3) is proportional to $e^{az}$ and is unbounded towards the cathode, so its coefficient is zero. The bounded solution is

$$
\theta_1(z)=-\frac1{n_0}\int_z^\infty e^{-a(x-z)}\left[\frac45eE_0\,n_1(x)+\frac25\theta_0\,n_1'(x)\right]dx .
$$

Differentiating the lower limit returns the source of (3), and differentiating the exponential returns $a\theta_1$. The temperature at $z$ thus depends on the plasma on the cathode side, from which the electrons arrive.

Integration by parts removes the derivative of the density:

$$
\int_z^\infty e^{-a(x-z)}n_1'(x)\,dx=-n_1(z)+a\int_z^\infty e^{-a(x-z)}n_1(x)\,dx .
$$

The boundary term at infinity vanishes because $n_1$ is bounded. Therefore

$$
n_0\theta_1(z)=\frac25\theta_0 n_1(z)-\left(\frac45eE_0+\frac25a\theta_0\right)\int_z^\infty e^{-a(x-z)}n_1(x)\,dx. \tag{4}
$$

## 4. The nonlocal wave equation

Inserting (4) into (1) gives

$$
\frac{\partial n_1}{\partial t}=D_a\frac{\partial^2n_1}{\partial z^2}+p\,n_1-q\int_z^\infty e^{-a(x-z)}n_1(x,t)\,dx, \tag{5}
$$

with the coefficients

$$
p=\frac25\theta_0Z_\theta=\frac25\,b\,\nu_w,\qquad
q=Z_\theta\left(\frac45eE_0+\frac25a\theta_0\right)=pa\left(1+\frac5s\right). \tag{6}
$$

The last form of $q$ uses $eE_0=5a\theta_0/(2s)$ from (3). The local term $p\,n_1$ comes from electron diffusion in the current balance. The integral term expresses the reduced ionisation downstream of a density excess.

## 5. Dispersion relation

Let $n_1\propto\exp[i(kz-\omega t)]$ with real $k>0$ and complex $\omega=\omega_r+i\gamma$. Positive $\omega_r$ then means phase motion towards the cathode, and positive $\gamma$ means growth in time. With $y=x-z$, the integral in (5) divided by $n_1(z,t)$ is

$$
\int_0^\infty e^{-(a-ik)y}\,dy=\frac1{a-ik}=\frac{a+ik}{a^2+k^2},
$$

which converges because $a>0$. Equation (5) becomes

$$
-i\omega=p-D_ak^2-q\,\frac{a+ik}{a^2+k^2}.
$$

Multiplication by $i$ and separation of the real and imaginary parts give the Pekarek dispersion relation:

$$
\boxed{\;\omega_r=\frac{qk}{a^2+k^2},\qquad
\gamma=p-D_ak^2-\frac{qa}{a^2+k^2}\;} \tag{7}
$$

## 6. Phase and group velocity

From (7),

$$
v_{\rm ph}=\frac{\omega_r}{k}=\frac q{a^2+k^2},\qquad
v_g=\frac{d\omega_r}{dk}=\frac{q(a^2-k^2)}{(a^2+k^2)^2}. \tag{8}
$$

The phase moves towards the cathode at every $k>0$. For $k>a$ the group velocity has the opposite sign, so the wave is backward. The ratio of the two velocities is

$$
\frac{v_g}{v_{\rm ph}}=\frac{a^2-k^2}{a^2+k^2}.
$$

In the limit $k/a\to\infty$ this ratio tends to $-1$, while $\omega_rk=qk^2/(a^2+k^2)$ tends to the constant $q$. Hence, to leading order in $a/k$,

$$
\omega_rk= q,\qquad v_g=-v_{\rm ph}.
$$

## 7. Fastest growth and threshold

Write $\kappa=k^2$. The growth rate and its derivatives are

$$
\gamma(\kappa)=p-D_a\kappa-\frac{qa}{a^2+\kappa},\qquad
\frac{d\gamma}{d\kappa}=-D_a+\frac{qa}{(a^2+\kappa)^2},\qquad
\frac{d^2\gamma}{d\kappa^2}=-\frac{2qa}{(a^2+\kappa)^3}<0 .
$$

The function is concave, so a stationary point is its single maximum. If $q>D_aa^3$, this maximum lies at the positive wavenumber $k_m$ given by

$$
(a^2+k_m^2)^2=\frac{qa}{D_a},\qquad
k_m^2=\sqrt{\frac{qa}{D_a}}-a^2. \tag{9}
$$

There $D_ak_m^2=\sqrt{D_aqa}-D_aa^2$ and $qa/(a^2+k_m^2)=\sqrt{D_aqa}$. The largest growth rate is therefore

$$
\gamma_m=p+D_aa^2-2\sqrt{D_aqa}. \tag{10}
$$

At $k_m$ the derivative $d\gamma/dk$ vanishes. To first order in $k-k_m$, the envelope of a narrow packet centred there consequently moves with the real velocity $v_g(k_m)$.

To find the growing band, multiply $\gamma$ by $a^2+\kappa>0$ and use (6):

$$
(a^2+\kappa)\,\gamma=-\left[D_a\kappa^2-(p-D_aa^2)\kappa+\frac5s\,pa^2\right].
$$

Growth requires $\kappa$ to lie between two positive roots of the bracket. With $P=p/(D_aa^2)$ these roots are

$$
\frac{k_\pm^2}{a^2}=\frac{P-1\pm\sqrt{(P-1)^2-20P/s}}2. \tag{11}
$$

The product of the roots is positive. They are thus real, distinct and positive when $P-1>2\sqrt{5P/s}$. This is a quadratic inequality for $\sqrt P$, and its solution is

$$
P>P_c=\left(\sqrt{\frac5s}+\sqrt{1+\frac5s}\right)^2. \tag{12}
$$

Since $P_c>1$, condition (12) also ensures $q>D_aa^3$, because $q/(D_aa^3)=(1+5/s)P$. Growth in this model is thus confined to a band that excludes $k=0$, where $\gamma=-5p/s<0$.

## 8. Numerical illustration: a nitrogen process-plasma column

Consider a model column of nitrogen, used as a process gas, in a tube of radius $R=$ 1 cm. The ion is taken to be N$_2^+$, with mass $M=$ 28.014 amu. The assumed parameters of the model are:

| Quantity | Assumed value |
|---|---|
| Electron temperature $\theta_0$ | 3 eV |
| Axial field $E_0$ | 3 V/cm |
| Ion collision frequency $\nu_i$ | 5 × 10⁶ s$^{-1}$ |
| Slope of the energy loss, $s$ | 2 |
| Slope of the ionisation frequency, $b$ | 5 |

The ions are taken as cold, so $D_i=0$ and $\mu_i=e/(M\nu_i)$. This gives

$$
D_a=\frac{\theta_0}{M\nu_i}.
$$

The wall loss is that of the fundamental radial diffusion mode, with zero density at the wall and with $\theta$ uniform over the cross-section:

$$
\nu_w=D_a\left(\frac{j_{01}}R\right)^2,
$$

where $j_{01}=$ 2.405 is the first positive zero of the Bessel function $J_0$.

The coefficients follow from (3) and (6):

- $D_a=$ 2.07 m$^2$/s and $\nu_w=$ 1.20 × 10⁵ s$^{-1}$
- $a=$ 0.800 cm$^{-1}$
- $p=$ 2.39 × 10⁵ s$^{-1}$ and $q=$ 6.69 × 10⁵ cm$^{-1}$ s$^{-1}$

The threshold parameter is $P=$ 18.1, which exceeds $P_c=$ 11.9, so the uniform column is unstable. By (11), growth occurs for wavelengths between 2.11 cm and 4.34 cm.

Equations (7) to (10) give for the fastest-growing wave:

| Quantity | Value |
|---|---|
| Wavenumber $k_m$ | 2.11 cm$^{-1}$ |
| Wavelength $2\pi/k_m$ | 2.98 cm |
| Frequency $\omega_r/(2\pi)$ | 4.41 × 10⁴ s$^{-1}$ |
| Growth rate $\gamma_m$ | 4.19 × 10⁴ s$^{-1}$ |
| Phase velocity | 1310 m/s |
| Group velocity | −984 m/s |

Here $k_m>a$, and the signs of the velocities show a backward wave: its phase moves towards the cathode and its packet towards the anode. The ratio $|\omega|/\nu_i$, which compares the omitted time derivative in the ion momentum balance with friction, is 0.0561. In the linear model the amplitude grows by the factor 2.58 during one wave period.